**Equivalent oxide thickness of a two-layer gate dielectric**

The program tests $\mathrm{EOT}=k_{\rm ox}\sum_i t_i/k_i$, where $t_i$ and $k_i$ are the thickness and relative permittivity of layer $i$ and $k_{\rm ox}=3.9$. It solves Poisson's equation by finite elements, obtains the capacitance from both stored energy and plate charge, and searches for the single film of equal capacitance. The assertions also cover the layer fields, the reversed order of layers, and the failure of the thickness-averaged permittivity. For a 0.5 nm seed of permittivity 3.9 beneath 3 nm of permittivity 20, the output gives an EOT of 1.085 nm, against 0.771 nm from the averaging rule. The quantum-capacitance formula is compared with numerical integration and differentiation of the Fermi distribution. WKB tunnelling probabilities are required to agree with a transfer-matrix solution within a factor of ten, and the output shows a factor of 3.7 for both films. The channel, breakdown and tunnelling parameters are rough typical values, so the associated results are rough estimates. The leakage currents depend exponentially on the assumed barriers and masses and can be wrong by orders of magnitude.

## Verification by program

```python
"""
Result under test: the equivalent oxide thickness (EOT) of dielectric layers
in series is EOT = k_ox * sum(t_i / k_i), where t_i is a layer thickness,
k_i its relative permittivity and k_ox = 3.9 the reference permittivity.
Example: 0.5 nm seed (k = 3.9) beneath 3 nm of dielectric (k = 20).
The independent road is a finite-element solution of Poisson's equation.
Input lengths are in nm, input voltages in V and input energies in eV.
Material parameters beyond the two layers are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

NM = 1e-9
K_OX = 3.9
EPS0 = const.epsilon_0
Q = const.e
SEED = (0.5, 3.9)
HIGH_K = (3.0, 20.0)
STACK = [SEED, HIGH_K]
VOLTAGE = 0.5          # across the dielectric
TEMPERATURE = 300.0    # K


def eot_formula(layers):
    return K_OX * sum(t / k for t, k in layers)


def solve_poisson(layers, voltage=VOLTAGE, cells=40):
    """Return C from energy, C from plate charge (F/m^2), and layer fields (V/m)."""
    h = np.concatenate([np.full(cells, t * NM / cells) for t, k in layers])
    k = np.concatenate([np.full(cells, k) for t, k in layers])
    stiffness = k / h * NM                     # k / h with h in nm
    size = len(h) + 1
    matrix = np.zeros((size, size))
    for i, s in enumerate(stiffness):
        matrix[i:i + 2, i:i + 2] += s * np.array([[1, -1], [-1, 1]])
    potential = np.zeros(size)
    potential[-1] = voltage
    rhs = -matrix[1:-1, -1] * voltage
    potential[1:-1] = np.linalg.solve(matrix[1:-1, 1:-1], rhs)
    field = np.diff(potential) / h
    energy = 0.5 * np.sum(EPS0 * k * field**2 * h)
    c_energy = 2 * energy / voltage**2
    c_charge = EPS0 * k[-1] * field[-1] / voltage
    return c_energy, c_charge, field[cells // 2::cells]


# Main result: find the single reference film with the solved capacitance.
eot = eot_formula(STACK)
c_energy, c_charge, fields = solve_poisson(STACK)
eot_solved = brentq(
    lambda t: solve_poisson([(t, K_OX)])[0] / c_energy - 1, 0.1, 10.0)
assert abs(c_energy / c_charge - 1) < 1e-8
assert abs(eot_solved / eot - 1) < 1e-8
c_stack = EPS0 * K_OX / (eot * NM)
assert abs(c_stack / c_energy - 1) < 1e-8

# Reversed order, layer fields, and the incorrect averaging rule.
c_reversed = solve_poisson(STACK[::-1])[0]
assert abs(c_reversed / c_energy - 1) < 1e-8
field_seed = VOLTAGE / (eot * NM) * K_OX / SEED[1]
field_high = field_seed * SEED[1] / HIGH_K[1]
assert np.allclose(fields, [field_seed, field_high], rtol=1e-8)
thickness = sum(t for t, k in STACK)
k_mean = sum(t * k for t, k in STACK) / thickness
eot_wrong = K_OX * thickness / k_mean
assert abs(eot_wrong / eot_solved - 1) > 0.2
k_effective = K_OX * thickness / eot

# Finite density of states of a parabolic two-dimensional band.
MASS = 0.5
DEGENERACY = 4         # two spins times two valleys
kt = const.k * TEMPERATURE / Q
dos = DEGENERACY * MASS * const.m_e * Q / (2 * np.pi * const.hbar**2)
density = c_stack * VOLTAGE / Q


def density_integral(mu):
    def occupation(energy):
        return 1 / (1 + np.exp((energy - mu) / kt))
    return dos * quad(occupation, 0, 1.5, epsabs=1e-13,
                      epsrel=1e-12, limit=200)[0]


c_quantum = Q * dos * (1 - np.exp(-density / (dos * kt)))
t_quantum = EPS0 * K_OX / c_quantum / NM
mu_example = brentq(lambda mu: density_integral(mu) / density - 1, -0.3, 0.5)
step = 1e-4
n_minus = density_integral(mu_example - step)
n_plus = density_integral(mu_example + step)
delta_charge = Q * (n_plus - n_minus)
delta_voltage = delta_charge / c_stack + 2 * step
c_total_numeric = delta_charge / delta_voltage
c_total_formula = EPS0 * K_OX / ((eot + t_quantum) * NM)
assert abs(delta_charge / (2 * step) / c_quantum - 1) < 1e-4
assert abs(c_total_numeric / c_total_formula - 1) < 1e-4

# Gap and charge position, as rough series layers.
CHANNEL_WIDTH = 0.65
GAP = (0.1, 1.0)
HALF_CHANNEL = (CHANNEL_WIDTH / 2, 6.0)
t_gap = eot_formula([GAP])
t_half = eot_formula([HALF_CHANNEL])
c_extended = solve_poisson([HALF_CHANNEL, GAP] + STACK)[0]
eot_extended = EPS0 * K_OX / c_extended / NM
assert abs(eot_extended / (eot + t_gap + t_half) - 1) < 1e-8
total_equivalent = eot_extended + t_quantum

# Film-quality variations.
K_LOW = 16.0
SEED_THICK = 0.6
eot_low_k = eot_formula([SEED, (HIGH_K[0], K_LOW)])
eot_thick_seed = eot_formula([(SEED_THICK, SEED[1]), HIGH_K])
for layers, value in [([SEED, (HIGH_K[0], K_LOW)], eot_low_k),
                      ([(SEED_THICK, SEED[1]), HIGH_K], eot_thick_seed)]:
    solved = EPS0 * K_OX / solve_poisson(layers)[0] / NM
    assert abs(solved / value - 1) < 1e-8

# Breakdown fields in MV/cm; 1 MV/cm = 1e8 V/m.
BREAK_SEED, BREAK_HIGH = 10.0, 4.0
v_break_seed = VOLTAGE * BREAK_SEED * 1e8 / field_seed
v_break_high = VOLTAGE * BREAK_HIGH * 1e8 / field_high
limit_fields = solve_poisson(STACK, v_break_seed)[2] / 1e8
assert abs(limit_fields[0] / BREAK_SEED - 1) < 1e-8
assert limit_fields[1] < BREAK_HIGH

# Tunnelling: each layer is (thickness, permittivity, barrier, relative mass).
BARRIER_SEED, MASS_SEED = 3.0, 0.4
BARRIER_HIGH, MASS_HIGH = 1.5, 0.2
WAVE = np.sqrt(2 * const.m_e * Q) / const.hbar * NM
barrier_stack = [(*SEED, BARRIER_SEED, MASS_SEED),
                 (*HIGH_K, BARRIER_HIGH, MASS_HIGH)]
barrier_single = [(eot, K_OX, BARRIER_SEED, MASS_SEED)]
level = (const.hbar * np.pi / (CHANNEL_WIDTH * NM))**2
level /= 2 * MASS * const.m_e * Q


def tilted_layers(layers):
    total = sum(t / k for t, k, b, m in layers)
    drop = 0.0
    result = []
    for t, k, barrier, mass in layers:
        slope = VOLTAGE / (k * total)
        result.append((t, barrier - drop, slope, mass))
        drop += slope * t
    return result


def wkb_transmission(layers):
    exponent = 0.0
    for t, top, slope, mass in tilted_layers(layers):
        exponent += 2 * WAVE * quad(
            lambda x: np.sqrt(mass * (top - slope * x)), 0, t)[0]
    return np.exp(-exponent)


def wave_transmission(layers, slices=400):
    """Match psi and psi'/mass through thin slices, from gate to channel."""
    k_in = WAVE * np.sqrt(MASS * level)
    k_out = WAVE * np.sqrt(MASS * (level + VOLTAGE))
    state = np.array([1.0, 1j * k_out / MASS])
    for t, top, slope, mass in reversed(tilted_layers(layers)):
        dx = t / slices
        for i in reversed(range(slices)):
            kappa = WAVE * np.sqrt(mass * (top - slope * (i + 0.5) * dx))
            ch, sh = np.cosh(kappa * dx), np.sinh(kappa * dx)
            state = np.array([[ch, -mass / kappa * sh],
                              [-kappa / mass * sh, ch]]) @ state
    incident = 0.5 * (state[0] + MASS * state[1] / (1j * k_in))
    return k_out / k_in / abs(incident)**2


trans_stack = wkb_transmission(barrier_stack)
trans_single = wkb_transmission(barrier_single)
wave_stack = wave_transmission(barrier_stack)
wave_single = wave_transmission(barrier_single)
# WKB omits interface prefactors, so agreement is required within a factor ten.
assert abs(np.log10(wave_stack / trans_stack)) < 1
assert abs(np.log10(wave_single / trans_single)) < 1
assert wave_stack < wave_single
attempt_rate = const.h / (4 * MASS * const.m_e * (CHANNEL_WIDTH * NM)**2)
leak_stack = Q * density * attempt_rate * trans_stack / 1e4
leak_single = Q * density * attempt_rate * trans_single / 1e4

print(f"Seed: thickness {SEED[0]:.1f} nm, permittivity {SEED[1]:.1f}")
print(f"Upper film: thickness {HIGH_K[0]:.1f} nm, permittivity {HIGH_K[1]:.1f}")
print(f"Reference permittivity: {K_OX:.1f}")
print(f"Seed contribution to EOT: {eot_formula([SEED]):.3f} nm")
print(f"Upper-film contribution to EOT: {eot_formula([HIGH_K]):.3f} nm")
print(f"EOT from formula: {eot:.3f} nm")
print(f"EOT from Poisson solution: {eot_solved:.3f} nm")
print(f"EOT in Hartree units: {eot*NM/const.value('Bohr radius'):.3f} bohr")
print(f"Physical thickness: {thickness:.1f} nm")
print(f"Seed share of physical thickness: {100*SEED[0]/thickness:.1f} %")
print(f"Seed share of EOT: {100*eot_formula([SEED])/eot:.1f} %")
print(f"Effective series permittivity: {k_effective:.2f}")
print(f"Thickness-averaged permittivity (wrong rule): {k_mean:.2f}")
print(f"EOT from wrong averaging rule: {eot_wrong:.3f} nm")
print(f"Capacitance per area: {c_stack*100:.3f} uF/cm2")
print(f"Voltage across dielectric: {VOLTAGE:.1f} V")
print(f"Field in seed: {field_seed/1e8:.2f} MV/cm")
print(f"Field in upper film: {field_high/1e8:.2f} MV/cm")
print(f"Voltage drop in seed: {field_seed*SEED[0]*NM:.3f} V")
print(f"Voltage drop in upper film: {field_high*HIGH_K[0]*NM:.3f} V")
print(f"Charge per area: {c_stack*VOLTAGE*100:.3f} uC/cm2")
print(f"Electron sheet density: {density/1e4:.3e} cm^-2")
print(f"Temperature: {TEMPERATURE:.0f} K; thermal energy: {kt:.5f} eV")
print(f"Channel mass: {MASS:.1f} electron masses; degeneracy: {DEGENERACY}")
print(f"Density of states: {dos/1e4:.3e} eV^-1 cm^-2")
print(f"Quantum capacitance: {c_quantum*100:.1f} uF/cm2")
print(f"Quantum-capacitance equivalent thickness: {t_quantum:.3f} nm")
print(f"Gap: {GAP[0]:.1f} nm, permittivity {GAP[1]:.1f}; adds {t_gap:.3f} nm")
print(f"Channel thickness: {CHANNEL_WIDTH:.2f} nm")
print(f"Half channel, permittivity {HALF_CHANNEL[1]:.1f}: adds {t_half:.3f} nm")
print(f"Total equivalent thickness with these terms: {total_equivalent:.3f} nm")
print(f"EOT if upper permittivity is {K_LOW:.0f}: {eot_low_k:.3f} nm")
print(f"EOT if seed is {SEED_THICK:.1f} nm: {eot_thick_seed:.3f} nm")
print(f"Rough seed breakdown field: {BREAK_SEED:.0f} MV/cm")
print(f"Rough upper-film breakdown field: {BREAK_HIGH:.0f} MV/cm")
print(f"Stack voltage at seed limit: {v_break_seed:.2f} V")
print(f"Stack voltage at upper-film limit, if seed stays intact: {v_break_high:.2f} V")
print(f"Seed barrier: {BARRIER_SEED:.1f} eV; mass: {MASS_SEED:.1f} m_e")
print(f"Upper barrier: {BARRIER_HIGH:.1f} eV; mass: {MASS_HIGH:.1f} m_e")
print(f"Channel confinement energy (box model, in-plane mass): {level:.2f} eV")
print(f"Attempt rate (scale from box model): {attempt_rate:.1e} s^-1")
print(f"WKB transmission, stack: {trans_stack:.1e}")
print(f"WKB transmission, single film of same EOT: {trans_single:.1e}")
print(f"Wave/WKB transmission ratio, stack: {wave_stack/trans_stack:.1f}")
print(f"Wave/WKB transmission ratio, single: {wave_single/trans_single:.1f}")
print(f"Leakage estimate, stack: {leak_stack:.0e} A/cm2")
print(f"Leakage estimate, single film: {leak_single:.0e} A/cm2")
print("all tests passed")
```

Running it gives:

```
Seed: thickness 0.5 nm, permittivity 3.9
Upper film: thickness 3.0 nm, permittivity 20.0
Reference permittivity: 3.9
Seed contribution to EOT: 0.500 nm
Upper-film contribution to EOT: 0.585 nm
EOT from formula: 1.085 nm
EOT from Poisson solution: 1.085 nm
EOT in Hartree units: 20.504 bohr
Physical thickness: 3.5 nm
Seed share of physical thickness: 14.3 %
Seed share of EOT: 46.1 %
Effective series permittivity: 12.58
Thickness-averaged permittivity (wrong rule): 17.70
EOT from wrong averaging rule: 0.771 nm
Capacitance per area: 3.183 uF/cm2
Voltage across dielectric: 0.5 V
Field in seed: 4.61 MV/cm
Field in upper film: 0.90 MV/cm
Voltage drop in seed: 0.230 V
Voltage drop in upper film: 0.270 V
Charge per area: 1.591 uC/cm2
Electron sheet density: 9.932e+12 cm^-2
Temperature: 300 K; thermal energy: 0.02585 eV
Channel mass: 0.5 electron masses; degeneracy: 4
Density of states: 4.177e+14 eV^-1 cm^-2
Quantum capacitance: 40.2 uF/cm2
Quantum-capacitance equivalent thickness: 0.086 nm
Gap: 0.1 nm, permittivity 1.0; adds 0.390 nm
Channel thickness: 0.65 nm
Half channel, permittivity 6.0: adds 0.211 nm
Total equivalent thickness with these terms: 1.772 nm
EOT if upper permittivity is 16: 1.231 nm
EOT if seed is 0.6 nm: 1.185 nm
Rough seed breakdown field: 10 MV/cm
Rough upper-film breakdown field: 4 MV/cm
Stack voltage at seed limit: 1.09 V
Stack voltage at upper-film limit, if seed stays intact: 2.23 V
Seed barrier: 3.0 eV; mass: 0.4 m_e
Upper barrier: 1.5 eV; mass: 0.2 m_e
Channel confinement energy (box model, in-plane mass): 1.78 eV
Attempt rate (scale from box model): 8.6e+14 s^-1
WKB transmission, stack: 1.8e-09
WKB transmission, single film of same EOT: 8.7e-06
Wave/WKB transmission ratio, stack: 3.7
Wave/WKB transmission ratio, single: 3.7
Leakage estimate, stack: 2e+00 A/cm2
Leakage estimate, single film: 1e+04 A/cm2
all tests passed
```
